Why Unstrained AlN Emits Weakly Along Its c Axis

**1. What symmetry fixes**

Take z along the c axis of wurtzite AlN. The conduction-band edge at Γ is an s-like state S, and the highest valence state is, to a first approximation, a p-like state Z whose lobes point along c. A rotation by 120° about c leaves both unchanged. The momentum matrix element

d = ⟨S|p|Z⟩

is a vector built from these two states, so the rotation must leave it unchanged too. Its transverse part obeys

d_x + i d_y = exp(2πi/3) (d_x + i d_y),

so d_x + i d_y = 0. The combination d_x − i d_y obeys the same equation with exp(−2πi/3) and vanishes too. Hence d_x = d_y = 0, and the dipole points along c.

Two model functions illustrate the rule. With g = exp(−r²/2) and q = x³ − 3xy², take f_c = (1 + 0.3z + 0.2q)g and f_v = (z + 0.2 + 0.15q)g, which have the threefold axis but no inversion centre. The integral of f_c ∇f_v is 2.617 along z and zero to rounding across it. If q is replaced by x³, which breaks the threefold symmetry, an x component of 0.459 appears.

Light travelling along c has no field with which to drive such a dipole. In a uniaxial crystal a plane wave with wave vector q obeys

q×(q×E) + (ω/c₀)² εE = 0, with q×(q×E) = q(q·E) − q²E,

where c₀ is the speed of light in vacuum. For q along z, the z component of the first term is q²E_z − q²E_z = 0. What remains is ε_zz E_z = 0, so E_z = 0 for nonzero ε_zz. Birefringence does not spoil this result.

A real population of holes also contains some X and Y character. Let p_i be the matrix element of one transition, and let M_ij be the sum of p_i* p_j over all occupied transitions. Emission into direction n, summed over two polarizations e₁ and e₂ normal to n, is

I(n) = Σ_e e·M·e = Tr M − n·M·n,

because e₁, e₂ and n form an orthonormal set. Threefold symmetry removes M_xz and M_yz and makes M_xx = M_yy. It also removes the symmetric part of M_xy, while an antisymmetric part drops out of n·M·n. Write W_z = M_zz and W_xy = M_xx + M_yy, normalized to W_z + W_xy = 1. With θ the angle between n and c,

I(θ) = W_z + W_xy − W_z cos²θ − ½W_xy sin²θ
  = W_z sin²θ + ½W_xy (1 + cos²θ).

This neglects birefringence, an approximation that becomes less accurate near the gap, where the two refractive indices move apart. Birefringence alters the pattern at oblique angles. It also multiplies the ratio below, taken between light leaving normal to a c-face and normal to a side face, by about n_e/n_o, the index for E along c over that for E across c. The ratio of on-axis to in-plane intensity follows:

I(0)/I(90°) = W_xy / (W_z + ½W_xy).

The emission along c therefore measures W_xy, and the remaining task is to find what supplies it. I take the momentum elements ⟨S|p_x|X⟩, ⟨S|p_y|Y⟩ and ⟨S|p_z|Z⟩ to be equal, so that W_z and W_xy are the orbital weights of the occupied hole states.

**2. First contribution: spin-orbit mixing**

Measure valence energies as electron energies, with Z at zero. The crystal field puts X and Y at Δcr, and spin-orbit coupling adds s L·σ, where s = Δso/3. Rough typical values for AlN are Δcr = −0.20 eV and Δso = 0.02 eV. The negative Δcr, taken here as an input, is what places Z on top.

With L± = L_x ± iL_y and σ± = (σ_x ± iσ_y)/2,

L·σ = L_zσ_z + L₊σ₋ + L₋σ₊.

Let P₊ be the p state with L_z = +1. Since L₊Z = √2 P₊ and L₋P₊ = √2 Z,

L·σ |Z↑⟩ = √2 |P₊↓⟩
L·σ |P₊↓⟩ = −|P₊↓⟩ + √2 |Z↑⟩
L·σ |P₊↑⟩ = |P₊↑⟩.

The last line gives a pure X,Y level at Δcr + s. The other two give a 2×2 block with diagonal entries 0 and δ = Δcr − s and off-diagonal entry √2 s. Its eigenvalues solve

E² − δE − 2s² = 0, so E± = δ/2 ± √(δ²/4 + 2s²).

Time reversal supplies a partner to each state.

To see which level is highest, insert the pure level into the quadratic:

(Δcr + s)² − (Δcr − s)(Δcr + s) − 2s² = 2s(Δcr + s) − 2s² = 2sΔcr.

For Δcr < 0 this is negative, so the pure level lies between the two roots and E₊ is the valence edge. For Δcr > 0 it lies outside them. It then lies above both, because it exceeds their midpoint δ/2 by (Δcr + 3s)/2 > 0. The order changes at Δcr = 0.

Write the edge state as a|Z↑⟩ + b|P₊↓⟩. The first row of the block gives √2 s b = E₊a, hence

b² = E₊²/(E₊² + 2s²).

The quadratic lets us replace 2s² by E₊(E₊ − δ), so that

b² = E₊/(2E₊ − δ) = ½[1 + δ/√(δ² + 8s²)].

For δ < 0 and s ≪ |δ|, the square root is approximately |δ|(1 + 4s²/δ²), and

b² ≈ 2s²/δ².

The numbers are s = 6.67 meV, δ = −206.67 meV and √2 s = 9.43 meV. The levels lie at 0.43 meV (Z-like), −193.33 meV (pure X,Y) and −207.10 meV (lower mixed). The estimate gives

b² ≈ 2(6.67)²/(206.67)² = 0.208 %,

against 0.207 % from the full expression. For holes at the band edge, W_xy = b² and W_z = 1 − b², so

I(0)/I(90°) = b²/(1 − ½b²) = 0.0021.

Two limits show what this weakness needs. Without spin-orbit coupling b² = 0, and a hole at Γ in the top doublet emits nothing along c. If instead Δcr approaches zero from below at fixed s, then δ → −s and √(δ² + 8s²) → 3s, so b² → 1/3. The intensity ratio of that doublet alone becomes (1/3)/(5/6) = 0.4. A negative crystal-field splitting is therefore not sufficient: its size must also be large compared with the spin-orbit splitting and, once holes are spread thermally over the bands (section 4), with k_BT.

**3. Second contribution: holes away from Γ**

At finite wave vector k the coupling between Z and the pair X, Y must rotate about c as k_x, k_y do. The c axis of wurtzite is a sixfold screw axis, so the symmetry includes a half turn about c. This reverses X, Y, k_x and k_y but not Z or k_z, which rules out quadratic terms built from k_x and k_y alone. Together with the mirror planes that contain c, this leaves a single quadratic form: k_xk_z for X and k_yk_z for Y. Use scaled components κ_i = k_i√(ħ²/2m₀), whose squares are energies. In the usual wurtzite parameters,

⟨X|H|Z⟩ = √2 A₆ κ_xκ_z, ⟨Y|H|Z⟩ = √2 A₆ κ_yκ_z.

A term linear in k is also allowed, because the crystal lacks inversion symmetry; its size is considered in section 6. Leave out spin-orbit coupling for the moment. First-order perturbation theory divides each coupling by the energy separation |Δcr|. Squaring and adding gives the admixed weight

w(k) = 2A₆² κ_⊥²κ_z²/Δcr², with κ_⊥² = κ_x² + κ_y².

This must be averaged over the carriers that recombine. The photon's momentum is negligible, so electron and hole share the same k. For nondegenerate free carriers the product of their occupations is proportional to

exp[−(C_⊥κ_⊥² + C_zκ_z²)/k_BT],
C_⊥ = 1/m_e + |A₂|, C_z = 1/m_e + |A₁|.

Here m_e = 0.30 is the electron mass in units of m₀, while |A₂| = 0.25 and |A₁| = 3.9 are the inverse masses of the Z band across and along c. The light electron confines the sum to small k, even though the hole is heavy across c. The Gaussian averages are

⟨κ_⊥²⟩ = k_BT/C_⊥ (two components), ⟨κ_z²⟩ = k_BT/(2C_z) (one component),

and the mean admixture is

w̄ = A₆²(k_BT)²/(C_⊥C_zΔcr²).

With |A₆| = 1.6, C_⊥ = 3.58, C_z = 7.23 and k_BT = 25.85 meV at 300 K,

w̄ = 2.56 × (25.85)²/(3.58 × 7.23 × 200²) = 0.165 %.

A thermal sum with the six-band valence Hamiltonian, still without spin-orbit coupling, gives 0.149 %, about 10 % below the formula. The formula is the leading order in k_BT/|Δcr|. At 10 K the sum lies only 0.5 % below it. A correction linear in temperature, scaled up from 10 K, would reach about 14 % at 300 K, so the discrepancy has the size expected of the next order.

This contribution nearly adds to the first one. Spin-orbit coupling attaches P₊↓ to Z↑, whereas finite k attaches X↑ and Y↑. The admixed states have opposite spins and are orthogonal, so their weights add at leading order: 0.207 % + 0.149 % = 0.356 %. The full sum with both effects gives 0.354 % for the top doublet.

**4. Third contribution: holes in the lower bands**

The two lower doublets are almost pure X,Y and emit freely along c, but few holes reach them. They lie 193.8 and 207.5 meV below the edge. If all bands had the same joint density of states, their share would be

exp(−193.8/25.85) + exp(−207.5/25.85) = 0.055 % + 0.033 % = 0.088 %.

The six-band sum, which drops that assumption, gives 0.099 %.

**5. Weighing the three**

At 300 K the contributions to W_xy are about 0.21 % from spin-orbit mixing, 0.15 % from finite k and 0.10 % from the lower bands. None of them dominates for these inputs, but the balance depends on the splittings: with Δso = 0.035 eV the spin-orbit part alone rises to 0.60 % and clearly leads. The full sum is W_xy = 0.452 %, and

I(0)/I(90°) = 0.00452/(0.99548 + 0.00226) = 0.0045,

or about 1 part in 220. The band-edge value alone would have been too small by a factor of about two.

Their different temperature dependences change the balance. Spin-orbit mixing at the edge does not depend on temperature at fixed splittings, the finite-k part grows as T² at leading order when the k-linear term is left out (that term adds a weight proportional to T, which for a coupling of 0.03 eV Å is the larger of the two below about 15 K), and the lower bands are thermally activated. At 400 K, with all band parameters held fixed, k_BT = 34.5 meV. The unchanged b², the formula for w̄ and the equal-density estimate of section 4 give 0.21 %, 0.29 % and 0.60 %, so the lower bands now lead. The full intensity ratio rises to 0.011, two and a half times its value at 300 K.

The sign of Δcr can be isolated as the cause. Changing it from −0.20 to +0.20 eV at 300 K, with every other parameter fixed, raises the ratio from 0.0045 to 1.99. A pure X,Y population has W_z = 0 and would give 1/(1/2) = 2.

**6. From one direction to a collection cone**

A detector accepts a range of angles, and the Z dipole emits as soon as θ differs from zero. Consider a cone about c with half-angle t inside the crystal, and put u = cos θ. The fraction of z-dipole emission inside it is

F_z = ∫(1 − u²)du from cos t to 1, divided by 4/3
  = ¾(⅔ − cos t + ⅓cos³t).

For the X,Y part,

F_xy = ∫½(1 + u²)du from cos t to 1, divided by 4/3
  = ⅜[(1 − cos t) + ⅓(1 − cos³t)].

Both patterns have the same total over all angles, 4/3 in the variable u, so the fractions combine with weights W_z and W_xy.

For a rough refractive index of 2.3, light leaves a flat c-face into air when sin t < 1/2.3, or t < 25.8°. Then F_z = 0.72 % and F_xy = 7.1 %. Ignoring surface reflection, the AlN emission inside the cone is

0.99548 × 0.717 % + 0.00452 × 7.10 % = 0.75 %.

An isotropic emitter would put (1 − cos t)/2 = 4.97 % there. The disadvantage is a factor of 6.7, far milder than the on-axis ratio suggests. The X,Y admixture supplies just 4.3 % of the light in the cone; the rest is oblique emission from the Z dipole. The index of AlN rises towards the gap, so 2.3 is probably too low at 207 nm. An index of 2.75 would narrow the cone to 21.3° and raise the factor from 6.7 to 9.4. Birefringence matters too, because the Z dipole feeds the extraordinary wave, whose escape is set by the index for E along c: with 2.30 across c and 2.35 along c the factor is 7.2.

For small t the fractions become F_z ≈ 3t⁴/16 and F_xy ≈ 3t²/8. The two sources are equal when t² = 2W_xy/W_z, which gives t = 0.095 rad, or 5.5° inside the crystal. A measurement must accept a narrower cone than this before the admixture dominates what it sees.

**The real material.** The gap is set at a rough 6.0 eV, which corresponds to 207 nm. The splittings and valence parameters are rough typical values, and the on-axis ratio inherits their uncertainty. At 300 K, changing one input at a time, it becomes 0.0080 for Δcr = −0.17 eV, 0.0084 for Δso = 0.035 eV and 0.0054 if the squared momentum element across c is 1.2 times that along c. A k-linear coupling parameter of 0.03 eV Å gives 0.0046, and one of 0.1 eV Å gives 0.0053. Mixing of the conduction band with the valence states, taken to first order in k in both the electron and the hole state, adds an amplitude of order E_Pκ_xκ_z/E_g². Here E_g is the gap and E_P = 2|⟨S|p_z|Z⟩|²/m₀ is roughly 15 eV. This is about 4 % of the finite-k valence amplitude √2|A₆|κ_xκ_z/|Δcr|. Other terms of the same order in k can be of comparable size, so this is only an order-of-magnitude estimate. A small relative change in the amplitude changes the finite-k weight by about twice as much.

Real layers are often strained. With rough deformation potentials D₃ = 8 eV and D₄ = −4 eV, and ε_zz = −0.55ε_xx for a layer free to relax along c,

δΔcr = D₃ε_zz + 2D₄ε_xx = −12.4 eV × ε_xx.

An in-plane compression of 0.1 % raises Δcr by 12.4 meV and b² from 0.207 % to 0.234 %. In this linear model the order of the bands reverses at a compression of 1.6 %. At 300 K the weak emission is lost well before that, because thermal holes reach the X,Y bands: at 1.0 % compression Δcr is −76 meV, and the thermal sum gives an on-axis ratio of 0.13.

The free-carrier assumption is also strained at room temperature: a hydrogenic estimate with static dielectric constant 9 and the direction-averaged inverse reduced mass (2C_⊥ + C_z)/3 = 4.8 gives an exciton binding energy of 35 meV, above k_BT. Keeping the mass anisotropy raises this to about 37 meV, and a dielectric constant of 8 raises it further to about 46 meV. An exciton at rest adds amplitudes over k before squaring. For an envelope even in k_x and k_y, the terms in k_xk_z and k_yk_z cancel, so the finite-k contribution vanishes at leading order while the spin-orbit part remains. If the other two contributions are left unchanged, W_xy falls to about 0.3 %. Electron-hole exchange, reabsorption and scattering are not included. Boltzmann occupations also require electron densities well below the conduction-band effective density of states, 4 × 10¹⁸ cm⁻³ here. The six-band sums use A₁ to A₆ = −3.9, −0.25, 3.6, −1.3, −1.5 and −1.6, in units of ħ²/2m₀.

Numbers as computed

```
INPUTS (rough typical AlN values)
gap 6.0 eV; wavelength 206.6 nm
crystal-field splitting -0.20 eV; spin-orbit splitting 0.020 eV
A1..A6 = -3.9, -0.25, 3.6, -1.3, -1.5, -1.6 (hbar^2/2m0)
electron mass 0.30 m0; refractive index 2.3; static eps 9.0
temperature 300 K; kT 25.85 meV
SELECTION RULE (model functions, arbitrary units)
gradient element along c 2.617; largest across c 2.5e-17
x element with threefold symmetry broken 0.459
BAND EDGE
delta = dcr - dso/3: -206.67 meV
coupling size sqrt(2) dso/3: 9.43 meV
levels: Z-like 0.43, pure XY -193.33, lower mixed -207.10 meV
gap from top to pure XY level 193.8 meV
XY weight b2 of top doublet 0.2068 %; small-mixing estimate 0.2081 %
on-axis / in-plane intensity at band edge 0.00207
THERMAL AVERAGE AT 300 K
total XY strength 0.452 %
  from top doublet 0.354 %; from lower bands 0.099 %
  finite-k mixing alone, no spin-orbit 0.149 %
  finite-k formula at 300 K 0.165 %
finite-k at 10 K, sum / formula 0.9952
on-axis / in-plane intensity 0.00453; its inverse 221
same with sign of dcr reversed 1.993
ESCAPE CONE OF ONE c-FACE INTO AIR (no surface reflection)
half-angle 25.77 deg
fraction in cone: z dipole 0.717 %, XY dipoles 7.101 %
  AlN at 300 K 0.746 %, isotropic emitter 4.973 %
  part of AlN cone light due to XY strength 4.3 %
SIZES OF NEGLECTED EFFECTS
on-axis / in-plane at 400 K 0.01138
on-axis / in-plane at 300 K, dso = 0.035 eV 0.00844
on-axis / in-plane, squared momentum ratio 1.2 0.00544
on-axis / in-plane, k-linear term 0.03 eV angstrom 0.00460
conduction mixing / finite-k valence mixing, amplitude 0.037 (Ep 15 eV)
strain inputs: D3 8.0 eV, D4 -4.0 eV, -ezz/exx 0.55
shift of dcr per 0.1 % in-plane compression 12.4 meV
b2 at 0.1 % in-plane compression 0.2339 %
in-plane strain that reverses the order -1.61 %
hydrogenic exciton binding 35 meV
conduction effective density of states 4.12e+18 cm^-3
```
